# The cylindrically truncated Coulomb kernel for wires and its logarithmic divergence: test program

```python
# Wire-truncated Coulomb kernel (Hartree atomic units).
# v(G) = FT of theta(R-rho)/|r|, p = |G_perp|, k = |G_z|, wire along z.
#  k>0 : v = 4pi/(p^2+k^2) [1 + pR J1(pR)K0(kR) - kR J0(pR)K1(kR)]
#  k->0: v = v0(p;rho0) + 2C D(p), C = -ln(k rho0/2) - gamma, D = 2pi R J1(pR)/p
#        v0 = 4pi/p^2 [1 - J0 - pR J1 ln(R/rho0)], v0(0) = -pi R^2 (2 ln(R/rho0) - 1)
# E = (1/2 Omega) sum v |n|^2 per cell, Omega = a L^2 (period a, square side L).
# E is independent of rho0 and equals the isolated-wire energy if the wire is
# neutral and R exceeds every lateral distance between its charges (its diameter,
# not its radius) but is below every lateral distance to an image charge.
# With the same R and L, a net charge Q gives dE/dln(rho0) = Q^2/a.
# Charges are Gaussians (q, sigma, x, y, z), density ~ exp(-r^2 / 2 sigma^2).
import numpy as np
import mpmath as mp
from scipy.special import j0, j1, k0, k1, erf
from scipy.integrate import quad
from scipy.stats import ncx2
from scipy.constants import physical_constants

EV = physical_constants["Hartree energy in eV"][0]
pi, gam = np.pi, np.euler_gamma
GMAX, M = 12.0, 200000

def integ(f, lo, hi):
    return quad(f, lo, hi, epsabs=1e-11, epsrel=1e-11, limit=500)[0]

def v_wire(p, k, R, rho0=1.0):
    p, k = np.broadcast_arrays(np.atleast_1d(p) * 1.0, np.abs(np.atleast_1d(k)) * 1.0)
    v = np.empty(p.shape)
    off, pl, org = k > 0, (k == 0) & (p > 0), (k == 0) & (p == 0)
    x, y = p[off] * R, k[off] * R
    v[off] = 4 * pi * R**2 / (x**2 + y**2) * (1 + x * j1(x) * k0(y) - y * j0(x) * k1(y))
    x = p[pl] * R
    v[pl] = 4 * pi * R**2 / x**2 * (1 - j0(x) - x * j1(x) * np.log(R / rho0))
    v[org] = -pi * R**2 * (2 * np.log(R / rho0) - 1)
    return v

def disc(p, R):
    p = np.atleast_1d(p) * 1.0
    ps = np.where(p > 0, p, 1.0)
    return np.where(p > 0, 2 * pi * R * j1(ps * R) / ps, pi * R**2)

def grid(ch, a, L):
    n, nz = int(GMAX * L / (2 * pi)) + 1, int(GMAX * a / (2 * pi)) + 1
    g, gz = 2 * pi / L * np.arange(-n, n + 1), 2 * pi / a * np.arange(-nz, nz + 1)
    X, Y, Z = [u.ravel() for u in np.meshgrid(g, g, gz, indexing="ij")]
    G2 = X**2 + Y**2 + Z**2
    nG = sum(q * np.exp(-s**2 * G2 / 2 - 1j * (X * x + Y * y + Z * z)) for q, s, x, y, z in ch)
    return X, Y, Z, nG

def e_pw(ch, a, L, R, rho0):
    X, Y, Z, nG = grid(ch, a, L)
    return np.sum(v_wire(np.hypot(X, Y), Z, R, rho0) * abs(nG)**2) / (2 * a * L * L)

def e_bulk(ch, a, L):
    X, Y, Z, nG = grid(ch, a, L)
    G2 = X**2 + Y**2 + Z**2
    m = G2 > 0
    return np.sum(4 * pi / G2[m] * abs(nG[m])**2) / (2 * a * L * L)

def pot_pw(ch, a, L, R, rho0, r):
    X, Y, Z, nG = grid(ch, a, L)
    ph = np.exp(1j * (X * r[0] + Y * r[1] + Z * r[2]))
    return np.sum(v_wire(np.hypot(X, Y), Z, R, rho0) * nG * ph).real / (a * L * L)

def chain_sum(dx, dy, dz, s, a):
    # sum over 2M+1 cells of erf(r / sqrt2 s)/r, with its finite limit at r = 0
    r = np.sqrt(dx**2 + dy**2 + (dz + a * np.arange(-M, M + 1))**2)
    rs = np.where(r > 0, r, 1.0)
    return np.sum(np.where(r > 0, erf(rs / (np.sqrt(2) * s)) / rs, np.sqrt(2 / pi) / s))

def e_real(ch, a):
    return 0.5 * sum(A[0] * B[0] * chain_sum(A[2] - B[2], A[3] - B[3], A[4] - B[4],
                     np.hypot(A[1], B[1]), a) for A in ch for B in ch)

def pot_real(ch, a, r):
    return sum(q * chain_sum(x - r[0], y - r[1], z - r[2], s, a) for q, s, x, y, z in ch)

def inside(dx, dy, s, L, R):
    # weight of a 2D Gaussian and its lateral images inside the disc of radius R
    tot = 0.0
    for i in range(-2, 3):
        for j in range(-2, 3):
            d2 = (dx + i * L)**2 + (dy + j * L)**2
            tot += ncx2.cdf(R**2 / s**2, 2, d2 / s**2) if d2 > 0 else 1 - np.exp(-R**2 / (2 * s**2))
    return tot

def slope_real(ch, a, L, R):
    return sum(A[0] * B[0] * inside(A[2] - B[2], A[3] - B[3], np.hypot(A[1], B[1]), L, R)
               for A in ch for B in ch) / a

# ---- building blocks: axial and angular integrals, radial antiderivative
for kk, rho in [(0.7, 0.9), (1.5, 2.0)]:
    ax = 2 * quad(lambda z: 1 / np.hypot(rho, z), 0, np.inf, weight="cos", wvar=kk, epsabs=1e-10)[0]
    assert abs(ax - 2 * k0(kk * rho)) < 1e-7
    assert abs(integ(lambda t: np.cos(kk * rho * np.cos(t)), 0, 2 * pi) - 2 * pi * j0(kk * rho)) < 1e-9
    W = lambda r: r * (0.8 * mp.besselj(1, 0.8 * r) * mp.besselk(0, kk * r)
                       - kk * mp.besselj(0, 0.8 * r) * mp.besselk(1, kk * r))
    assert abs(float(mp.diff(W, rho)) - (0.64 + kk**2) * rho * j0(0.8 * rho) * k0(kk * rho)) < 1e-10

a, L, R, s_off = 6.0, 20.0, 10.0, 2.0
print(f"a = {a} bohr, L = {L} bohr, R = {R} bohr, Omega = {a*L*L:.0f} bohr^3")
print("charges: +1 (sigma 0.6) at (1,0,0); -1 (sigma 0.8) at (-1,0,3) bohr")
print(f"Gmax per axis = {GMAX} 1/bohr; real-space cells 2M+1, M = {M}")

# ---- closed forms against radial quadrature
for p in [0.0, 0.1, 0.5, 2.3]:
    for kk in [0.02, 0.2, 2 * pi / a]:
        ref = 4 * pi * integ(lambda r: r * j0(p * r) * k0(kk * r), 0, R)
        assert abs(v_wire(p, kk, R)[0] - ref) < 1e-8 * (1 + abs(ref))
    for rho0 in [1.0, R, 37.0]:
        ref = -4 * pi * integ(lambda r: r * j0(p * r) * np.log(r / rho0), 0, R)
        assert abs(v_wire(p, 0.0, R, rho0)[0] - ref) < 1e-8 * (1 + abs(ref))
    assert abs(disc(p, R)[0] - 2 * pi * integ(lambda r: r * j0(p * r), 0, R)) < 1e-8
p = 0.5
for kk in [0.2, 2 * pi / a]:
    bare, v = 4 * pi / (p * p + kk * kk), v_wire(p, kk, R)[0]
    tail = 4 * pi * integ(lambda r: r * j0(p * r) * k0(kk * r), R, R + 45 / kk)
    assert abs(bare - v - tail) < 1e-8
    print(f"p=0.5, k={kk:.5f} 1/bohr: v = {v:.6f}, 4pi/G^2 = {bare:.6f}, deficit {tail:.4e} bohr^2")

# ---- logarithmic limit with its leading remainder; finite cylinder
kk = 1e-3
C = -np.log(kk / 2) - gam
for pp in [0.0, 0.5]:
    rem = v_wire(pp, kk, R)[0] - v_wire(pp, 0.0, R, 1.0)[0] - 2 * C * disc(pp, R)[0]
    pred = pi * kk**2 * integ(lambda r: r**3 * j0(pp * r) * (1 - gam - np.log(kk * r / 2)), 0, R)
    assert abs(rem / pred - 1) < 1e-3   # next order is relative (kR)^2
    print(f"p={pp}, k=1e-3: v = {v_wire(pp,kk,R)[0]:.5f}, v0(rho0=1) = {v_wire(pp,0.0,R,1.0)[0]:.5f} bohr^2")
    print(f"   D = {disc(pp,R)[0]:.5f}, remainder = {rem:.4e}, predicted {pred:.4e} bohr^2")
    print(f"   v0(rho0=R) = {v_wire(pp,0.0,R,R)[0]:.5f} bohr^2")
print(f"C(k=1e-3 1/bohr, rho0=1 bohr) = {C:.6f}")
Zh = 1000.0
fin = 4 * pi * integ(lambda r: r * j0(p * r) * np.arcsinh(Zh / r), 0, R)
v2Z = v_wire(p, 0.0, R, 2 * Zh)[0]
assert abs((fin - v2Z) / (pi / Zh**2 * integ(lambda r: r**3 * j0(p * r), 0, R)) - 1) < 1e-3
print(f"cylinder Z=1000 bohr, p=0.5: {fin:.5f}; v0(rho0=2Z) = {v2Z:.5f} bohr^2")

# ---- neutral zigzag chain
zig = [(1.0, 0.6, 1.0, 0.0, 0.0), (-1.0, 0.8, -1.0, 0.0, 3.0)]
Eref = e_real(zig, a)
Eself = sum(c[0]**2 / (2 * np.sqrt(pi) * c[1]) for c in zig)
print(f"real-space E = {Eref:.9f} Ha = {Eref*EV:.6f} eV per cell")
print(f"self part = {Eself:.9f} Ha; interaction = {Eref-Eself:.9f} Ha = {(Eref-Eself)*EV:.6f} eV")
for rho0 in [1.0, R, 1000.0]:
    E = e_pw(zig, a, L, R, rho0)
    assert abs(E - Eref) < 1e-9
    print(f"truncated E(rho0={rho0:g} bohr) = {E:.9f} Ha")
X, Y, Z, nG = grid(zig, a, L)
pl = Z == 0
terms = disc(np.hypot(X[pl], Y[pl]), R) * abs(nG[pl])**2 / (a * L * L)
pos, neg = terms[terms > 0].sum(), terms[terms < 0].sum()
assert pos > 1e-3 and abs(pos + neg) < 1e-11
print(f"dE/dln(rho0) terms: positive {pos:.6f}, negative {neg:.6f}, net {pos+neg:.1e} Ha")

# ---- potential at a valid and an invalid point
good, bad = (0.0, 1.0, 0.7), (8.5, 0.0, 0.0)
Vref = pot_real(zig, a, good)
for rho0 in [1.0, 1000.0]:
    assert abs(pot_pw(zig, a, L, R, rho0, good) - Vref) < 1e-8
print(f"V(0,1,0.7): real {Vref:.8f}, truncated {pot_pw(zig,a,L,R,1.0,good):.8f} Ha/e")
V1, Ve = pot_pw(zig, a, L, R, 1.0, bad), pot_pw(zig, a, L, R, np.e, bad)
sV = 2 / a * sum(c[0] * inside(c[2] - bad[0], c[3] - bad[1], c[1], L, R) for c in zig)
assert abs(Ve - V1 - sV) < 1e-7 and abs(sV) > 1e-3
print(f"V(8.5,0,0): real {pot_real(zig,a,bad):.6f}, truncated rho0=1 {V1:.6f} Ha/e")
print(f"   dV/dln(rho0): G sum {Ve-V1:.6f}, disc charge {sV:.6f} Ha/e")

# ---- neutral but wrong geometry
for LL, RR in [(20.0, 3.0), (12.0, 10.0)]:
    E1 = e_pw(zig, a, LL, RR, 1.0)
    sl, sr = e_pw(zig, a, LL, RR, np.e) - E1, slope_real(zig, a, LL, RR)
    assert abs(sl - sr) < 1e-7 and abs(sl) > 1e-3
    print(f"L={LL:g}, R={RR:g} bohr: slope G sum {sl:.6f}, real {sr:.6f}; E-Eref {E1-Eref:.6f} Ha")

# ---- charged chain
chg = [zig[0], (-0.5,) + zig[1][1:]]
Q = sum(c[0] for c in chg)
E1 = e_pw(chg, a, L, R, 1.0)
sl = e_pw(chg, a, L, R, np.e) - E1
assert abs(sl - Q * Q / a) < 1e-10
Ec, Er = e_pw(chg, a, L, R, (2 * M + 1) * a), e_real(chg, a)
assert abs(Ec - Er) < 1e-9
print(f"charged (+1,-0.5): Q = {Q} e, slope {sl:.8f}, Q^2/a {Q*Q/a:.8f} Ha")
print(f"   E(rho0=1) = {E1:.8f} Ha; rho0=(2M+1)a = {(2*M+1)*a:.0f} bohr")
print(f"   E(rho0=(2M+1)a) = {Ec:.9f}, direct sum = {Er:.9f} Ha")

# ---- error of the untruncated kernel
mm = np.arange(-400, 401)
w = (mm[:, None] + 1j * mm[None, :]).ravel()
g4 = np.sum(w[w != 0]**-4.0).real
print(f"g4 (square lattice sum) = {g4:.4f}")
for LL in [20.0, 30.0]:
    Eb = e_bulk(zig, a, LL)
    t2, t4 = pi * s_off**2 / (a * LL**2), g4 * s_off**4 / (2 * a * LL**4)
    assert abs(Eref - Eb - t2 - t4) < 5e-8   # L^-8 and exponential terms omitted
    print(f"L={LL:g} bohr: E_bulk = {Eb:.9f}, E_iso-E_bulk = {Eref-Eb:.6e} Ha = {(Eref-Eb)*EV:.5f} eV")
    print(f"   dipole term {t2:.6e}, g4 term {t4:.4e} Ha")

# ---- linear chain: Madelung constant; Gaussian overlap enters at a few 1e-9
lin = [(1.0, 0.6, 0.0, 0.0, 0.0), (-1.0, 0.6, 0.0, 0.0, 5.0)]
Ei = e_pw(lin, 10.0, L, R, 1.0) - 2 / (2 * np.sqrt(pi) * 0.6)
assert abs(-5 * Ei - 2 * np.log(2)) < 5e-8
print(f"linear chain a=10, d=5, sigma=0.6 bohr: interaction {Ei:.9f} Ha")
print(f"   Madelung constant {-5*Ei:.8f}, 2 ln 2 = {2*np.log(2):.8f}")
print("done: every assertion held")
```

Running it gives:

```
a = 6.0 bohr, L = 20.0 bohr, R = 10.0 bohr, Omega = 2400 bohr^3
charges: +1 (sigma 0.6) at (1,0,0); -1 (sigma 0.8) at (-1,0,3) bohr
Gmax per axis = 12.0 1/bohr; real-space cells 2M+1, M = 200000
p=0.5, k=0.20000 1/bohr: v = 37.401556, 4pi/G^2 = 43.332312, deficit 5.9308e+00 bohr^2
p=0.5, k=1.04720 1/bohr: v = 9.331799, 4pi/G^2 = 9.331768, deficit -3.1242e-05 bohr^2
p=0.0, k=1e-3: v = 3280.56185, v0(rho0=1) = -1132.59762 bohr^2
   D = 314.15927, remainder = 4.6897e-02, predicted 4.6897e-02 bohr^2
   v0(rho0=R) = 314.15927 bohr^2
p=0.5, k=1e-3: v = -329.50681, v0(rho0=1) = 248.76342 bohr^2
   D = -41.16481, remainder = -1.2788e-02, predicted -1.2788e-02 bohr^2
   v0(rho0=R) = 59.19247 bohr^2
C(k=1e-3 1/bohr, rho0=1 bohr) = 7.023687
cylinder Z=1000 bohr, p=0.5: -377.01814; v0(rho0=2Z) = -377.01597 bohr^2
real-space E = 0.480276513 Ha = 13.068990 eV per cell
self part = 0.822776476 Ha; interaction = -0.342499963 Ha = -9.319899 eV
truncated E(rho0=1 bohr) = 0.480276513 Ha
truncated E(rho0=10 bohr) = 0.480276513 Ha
truncated E(rho0=1000 bohr) = 0.480276513 Ha
dE/dln(rho0) terms: positive 0.147675, negative -0.147675, net 3.3e-16 Ha
V(0,1,0.7): real 0.20636436, truncated 0.20636436 Ha/e
V(8.5,0,0): real 0.078923, truncated rho0=1 0.050082 Ha/e
   dV/dln(rho0): G sum 0.008770, disc charge 0.008770 Ha/e
L=20, R=3 bohr: slope G sum 0.066177, real 0.066177; E-Eref -0.085142 Ha
L=12, R=10 bohr: slope G sum -0.140556, real -0.140556; E-Eref 0.311246 Ha
charged (+1,-0.5): Q = 0.5 e, slope 0.04166667, Q^2/a 0.04166667 Ha
   E(rho0=1) = 0.30757551 Ha; rho0=(2M+1)a = 2400006 bohr
   E(rho0=(2M+1)a) = 0.919699749, direct sum = 0.919699749 Ha
g4 (square lattice sum) = 3.1512
L=20 bohr: E_bulk = 0.475014266, E_iso-E_bulk = 5.262248e-03 Ha = 0.14319 eV
   dipole term 5.235988e-03, g4 term 2.6260e-05 Ha
L=30 bohr: E_bulk = 0.477944220, E_iso-E_bulk = 2.332293e-03 Ha = 0.06346 eV
   dipole term 2.327106e-03, g4 term 5.1872e-06 Ha
linear chain a=10, d=5, sigma=0.6 bohr: interaction -0.277258871 Ha
   Madelung constant 1.38629435, 2 ln 2 = 1.38629436
done: every assertion held
```
